**Atomic form factors, the G=0 reset and the order of the Harris error**

The starting density has coefficients n(G) = (1/Ω) Σₐ exp(−iG·τₐ) fₐ(|G|), where Ω is the cell volume, τₐ an ion position and fₐ the radial transform of a free-atom density. Its G=0 value must equal N/Ω for N electrons, and the Harris energy error is second order in δ, the input density minus the self-consistent one. The program asserts that the form factors agree with a real-space sum over periodic images, and that the charge missing at G=0 equals the atomic tails beyond the table cut. It also asserts that the periodic Poisson equation, averaged over planes, is solvable after the reset and not before. For two model ions with two electrons, local exchange, no correlation and the Γ point only, it asserts that the Harris error approaches a quadratic law as δ is scaled down, and that its coefficient agrees with a sum-over-states response. The output shows a coefficient of −0.115 eV by both routes, while the eigenvalue sum alone has a first-order slope of −1.073 eV. A uniform error in the electron count also enters quadratically when the G=0 Hartree term is omitted, so the reset is not the source of the second-order property. Among the four starting densities compared, the rescaled one has the smallest Harris error, although it is slightly negative in places.

## Check in Python

```python
"""Starting density from atomic form factors, and the order of the Harris error.

Result under test (atomic units):
  n(G) = (1/Omega) sum_a exp(-i G.tau_a) f_a(|G|),
  f_a(q) = integral of p_a(r) sin(qr)/(qr) dr,  p_a = 4 pi r^2 rho_a;
  n(0) must equal N/Omega for an N-electron density;
  E_Harris[n0 + d] - E0 = (1/2) <d| K |d_out - d> + O(d^3),  d_out = chi0 K d.
Symbols: Omega cell volume, tau_a ion positions, rho_a free-atom density,
n0 self-consistent density, K derivative of the Hartree-exchange potential,
chi0 independent-particle response.  Model ions: potential -erf(r/w)/r.
Exchange is the local-density one, with a negative density counted as zero;
correlation is left out.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import erf

BOHR = physical_constants["Bohr radius"][0] * 1e10
HARTREE = physical_constants["Hartree energy in eV"][0]
CX = (3 / np.pi) ** (1 / 3)

# ---------------------------------------------------------------- inputs
side_A, cutoff_eV, cut_radius_A = 5.0, 140.0, 3.0
widths_A = np.array([0.5, 0.8])
sites_A = np.array([[2.0, 2.1, 2.3], [2.8, 2.9, 2.7]])
n_elec = 2
side, widths, sites = side_A / BOHR, widths_A / BOHR, sites_A / BOHR
omega = side ** 3

# ---------------------------------------------------------------- free atoms
step_A, n_rad = 0.005, 2000
h = step_A / BOHR
r = h * np.arange(n_rad + 1)
cut_index = int(round(cut_radius_A / step_A))


def solve_atom(width):
    """Radial density p(r) and eigenvalue of the one-electron model atom."""
    ri = r[1:-1]
    p = r ** 2 * np.exp(-2 * r)
    p[-1] = 0
    p /= h * p.sum()
    for _ in range(200):
        inside = cumulative_trapezoid(p, dx=h, initial=0)
        p_over_r = np.zeros_like(p)
        p_over_r[1:] = p[1:] / r[1:]
        shell = cumulative_trapezoid(p_over_r, dx=h, initial=0)
        v = -erf(ri / width) / ri + inside[1:-1] / ri
        v += shell[-1] - shell[1:-1]
        v -= CX * (p[1:-1] / (4 * np.pi * ri ** 2)) ** (1 / 3)
        e, u = eigh_tridiagonal(1 / h ** 2 + v,
                                np.full(len(ri) - 1, -0.5 / h ** 2),
                                select="i", select_range=(0, 0))
        new = np.zeros_like(p)
        new[1:-1] = u[:, 0] ** 2 / (h * np.sum(u[:, 0] ** 2))
        change = np.max(np.abs(new - p))
        p = 0.5 * (p + new)
        if change < 1e-9:
            return p, e[0]
    raise AssertionError("free atom did not converge")


def simpson_weights(last):
    w = np.ones(last + 1)
    w[1:-1:2], w[2:-1:2] = 4, 2
    return w * h / 3


def form_factor(q, p, last):
    """Radial transform of p(r), table used up to radial index last."""
    q_unique, back = np.unique(np.round(np.ravel(q), 11), return_inverse=True)
    kernel = np.sinc(np.outer(q_unique, r[:last + 1]) / np.pi)
    values = kernel @ (simpson_weights(last) * p[:last + 1])
    return values[back].reshape(np.shape(q))


atoms = [solve_atom(w) for w in widths]
radial = [a[0] for a in atoms]

# radial transform against the closed form for an exponential density
q_test = np.array([0.0, 0.7, 2.0, 5.0])
f_test = form_factor(q_test, 4 * r ** 2 * np.exp(-2 * r), n_rad)
assert np.allclose(f_test, 1 / (1 + q_test ** 2 / 4) ** 2, atol=1e-7)

# ---------------------------------------------------------------- plane waves
n = 20
m = np.rint(np.fft.fftfreq(n, 1 / n)).astype(int)
M = np.array(np.meshgrid(m, m, m, indexing="ij"))
G = 2 * np.pi / side * M
g2 = np.sum(G ** 2, axis=0)
k_max = np.sqrt(2 * cutoff_eV / HARTREE)
assert 2 * k_max < np.pi * n / side      # orbital products fit on the grid
sphere = g2 <= (2 * k_max) ** 2
coulomb = np.zeros_like(g2)
coulomb[g2 > 0] = 4 * np.pi / g2[g2 > 0]
dv = omega / n ** 3
phases = [np.exp(-1j * np.tensordot(t, G, axes=1)) for t in sites]


def to_real(coef):
    return np.fft.ifftn(coef).real * n ** 3


def integral(f):
    return dv * np.sum(f)


def superpose(last):
    coef = np.zeros(g2.shape, complex)
    for p, phase in zip(radial, phases):
        coef[sphere] += (phase[sphere] / omega
                         * form_factor(np.sqrt(g2[sphere]), p, last))
    return coef


ion_charge = sum(ph * np.exp(-g2 * w ** 2 / 4) / omega
                 for ph, w in zip(phases, widths)) * sphere
v_ext = to_real(-coulomb * ion_charge)

full = superpose(n_rad)
cut = superpose(cut_index)
reset = cut.copy()
reset[0, 0, 0] = n_elec / omega
rescaled = cut * (n_elec / omega) / cut[0, 0, 0].real

# form factors against a real-space sum over atoms and periodic images
nf = 24
axis = side * np.arange(nf) / nf
X = np.array(np.meshgrid(axis, axis, axis, indexing="ij"))
direct = np.zeros((nf,) * 3)
nearest_ion = np.full((nf,) * 3, np.inf)
for p, t in zip(radial, sites):
    rho = CubicSpline(r[1:], p[1:] / (4 * np.pi * r[1:] ** 2))
    for image in np.ndindex(5, 5, 5):
        centre = t + side * (np.array(image) - 2)
        d = np.sqrt(np.sum((X - centre[:, None, None, None]) ** 2, axis=0))
        nearest_ion = np.minimum(nearest_ion, d)
        near = d < r[-1]
        direct[near] += rho(d[near])
direct_coef = np.fft.fftn(direct) / nf ** 3
picked = direct_coef[M[0][sphere], M[1][sphere], M[2][sphere]]
image_error = omega * np.max(np.abs(picked - full[sphere]))
assert image_error < 1e-5

# part of the cell lies outside every cut table
farthest_A = nearest_ion.max() * BOHR
assert farthest_A > cut_radius_A

# charge lost at G=0 against the atomic charge beyond the cut
count_full = omega * full[0, 0, 0].real
count_cut = omega * cut[0, 0, 0].real
tails = [cumulative_trapezoid(p[cut_index:], dx=h)[-1] for p in radial]
assert abs(count_full - n_elec) < 1e-7
assert abs(n_elec - count_cut - sum(tails)) < 1e-5

# the reset is a smaller least-squares change than rescaling
change_reset = np.linalg.norm(reset - cut)
change_rescaled = np.linalg.norm(rescaled - cut)
assert change_reset < change_rescaled

# periodic Poisson equation for the planar-averaged charge: solvable or not
hx = side / n
laplacian = (np.roll(np.eye(n), 1, 0) + np.roll(np.eye(n), -1, 0)
             - 2 * np.eye(n)) / hx ** 2


def poisson_residual(electron_coef):
    charge = to_real(ion_charge - electron_coef).mean(axis=(1, 2))
    rhs = -4 * np.pi * charge
    phi = np.linalg.lstsq(laplacian, rhs, rcond=1e-10)[0]
    return np.sqrt(np.mean((laplacian @ phi - rhs) ** 2))


residual_cut, residual_reset = poisson_residual(cut), poisson_residual(reset)
expected = 4 * np.pi * sum(tails) / omega
assert abs(residual_cut / expected - 1) < 1e-3
assert residual_reset < 1e-9

# ---------------------------------------------------------------- energies
basis = np.flatnonzero(g2.ravel() <= k_max ** 2)
mb = M.reshape(3, -1)[:, basis]
dm = (mb[:, :, None] - mb[:, None, :]) % n
pair = (dm[0] * n + dm[1]) * n + dm[2]
kinetic = g2.ravel()[basis] / 2


def matrix(v):
    return (np.fft.fftn(v) / n ** 3).ravel()[pair]


def orbital(c):
    coef = np.zeros(n ** 3, complex)
    coef[basis] = c
    return np.fft.ifftn(coef.reshape(n, n, n)) * n ** 3 / np.sqrt(omega)


def hartree(f):
    return np.fft.ifftn(coulomb * np.fft.fftn(f)).real


def v_hx(dens):
    return hartree(dens) - CX * np.cbrt(np.maximum(dens, 0))


def e_hx(dens):
    exchange = -0.75 * CX * np.maximum(dens, 0) ** (4 / 3)
    return integral(0.5 * dens * hartree(dens) + exchange)


def harris(dens):
    """Harris energy, output density, eigenvalue sum, KS energy, gap."""
    v = v_hx(dens)
    e, c = eigh(matrix(v_ext + v) + np.diag(kinetic), subset_by_index=[0, 1])
    out = 2 * np.abs(orbital(c[:, 0])) ** 2
    energy = 2 * e[0] + e_hx(dens) - integral(v * dens)
    ks = (2 * np.sum(kinetic * np.abs(c[:, 0]) ** 2)
          + integral(v_ext * out) + e_hx(out))
    return energy, out, 2 * e[0], ks, e[1] - e[0]


def harris_smooth(dens):
    """Harris evaluation where the expansion requires a positive density."""
    assert dens.min() > 0
    return harris(dens)


start = to_real(reset)
n0 = start.copy()
for iterations in range(1, 121):
    e0, out, band0, ks0, gap = harris_smooth(n0)
    scf_residual = np.max(np.abs(out - n0))
    if scf_residual < 1e-11:
        break
    n0 = n0 + 0.6 * (out - n0)
assert scf_residual < 1e-11
assert abs(e0 - ks0) < 1e-9 and gap > 0.01

# the four starting densities
names = ["uncut tables", "cut, not reset", "cut, G=0 reset", "cut, rescaled"]
starts = [to_real(c) for c in (full, cut, reset, rescaled)]
rows = []
for dens in starts:
    energy, out, _, ks, _ = harris(dens)
    identity = e_hx(out) - e_hx(dens) - integral(v_hx(dens) * (out - dens))
    assert abs((ks - energy) - identity) < 1e-10
    assert ks > e0 - 1e-10
    rows.append((integral(dens), dens.min() / BOHR ** 3,
                 integral(np.abs(dens - n0)), energy - e0, ks - e0))

# order of the Harris error when the density error is scaled down
delta = start - n0
scales = np.array([1, 1 / 4, 1 / 16, 1 / 64])
errors = np.array([harris_smooth(n0 + s * delta)[0] - e0 for s in scales])
orders = np.log(np.abs(errors[:-1] / errors[1:])) / np.log(4)
assert abs(orders[-1] - 2) < 0.05

# a uniform (wrong-count) error is also quadratic with G=0 Hartree omitted
uniform = -(n_elec - count_cut) / omega
err_uniform = [harris_smooth(n0 + s * uniform)[0] - e0
               for s in (1 / 16, 1 / 64)]
order_uniform = np.log(abs(err_uniform[0] / err_uniform[1])) / np.log(4)
assert abs(order_uniform - 2) < 0.05

# quadratic coefficient: energy differences against sum-over-states response
s = 0.02
plus, minus = harris_smooth(n0 + s * delta), harris_smooth(n0 - s * delta)
coefficient_numeric = (plus[0] + minus[0] - 2 * e0) / (2 * s ** 2)
slope_harris = (plus[0] - minus[0]) / (2 * s)
slope_band = (plus[2] - minus[2]) / (2 * s)
w = hartree(delta) - CX / 3 * n0 ** (-2 / 3) * delta
e_all, c_all = eigh(matrix(v_ext + v_hx(n0)) + np.diag(kinetic))
coupling = c_all.conj().T @ (matrix(w) @ c_all[:, 0])
mixing = coupling[1:] / (e_all[0] - e_all[1:])
first_order = orbital(c_all[:, 1:] @ mixing)
delta_out = 4 * np.real(orbital(c_all[:, 0]).conj() * first_order)
delta_out_numeric = (plus[1] - minus[1]) / (2 * s)
assert (np.linalg.norm(delta_out - delta_out_numeric)
        < 2e-3 * np.linalg.norm(delta_out))
part_input = -0.5 * integral(w * delta)
part_response = 0.5 * integral(w * delta_out)
coefficient_formula = part_input + part_response
assert abs(coefficient_numeric / coefficient_formula - 1) < 2e-3
slope_formula = integral(n0 * w)
assert abs(slope_band - slope_formula) < 2e-3 * abs(slope_formula) + 1e-6
assert abs(slope_harris) < 1e-2 * abs(slope_formula)

# ---------------------------------------------------------------- report
print(f"cell side {side_A:.1f} angstrom, volume {side_A**3:.1f} angstrom^3")
print(f"ion widths {widths_A[0]:.1f} and {widths_A[1]:.1f} angstrom")
print(f"ion distance {np.linalg.norm(sites_A[1]-sites_A[0]):.3f} angstrom")
print(f"cutoff {cutoff_eV:.0f} eV, {len(basis)} plane waves, grid {n}^3")
g1 = 2 * np.pi / side
for label, p, a, tail in zip("AB", radial, atoms, tails):
    f0 = form_factor(np.array([0.0, g1]), p, cut_index)
    f1 = form_factor(np.array([g1]), p, n_rad)[0]
    print(f"atom {label}: eigenvalue {a[1]*HARTREE:.3f} eV")
    print(f"  charge beyond {cut_radius_A:.1f} angstrom: {tail:.5f} electrons")
    print(f"  cut table: f(0) = {f0[0]:.5f}, f(2pi/L) = {f0[1]:.5f} electrons")
    print(f"  uncut table: f(2pi/L) = {f1:.5f} electrons")
print(f"2pi/L = {g1/BOHR:.4f} 1/angstrom")
print(f"largest grid-point distance to the nearest ion {farthest_A:.2f} angstrom")
print(f"largest form-factor vs image-sum gap {image_error:.1e} electrons")
print(f"electrons in cell: uncut {count_full:.5f}, cut {count_cut:.5f}")
print(f"n(0) cut {count_cut/side_A**3:.6f} electrons/angstrom^3")
print(f"n(0) reset to N/Omega = {n_elec/side_A**3:.6f} electrons/angstrom^3")
print(f"size of change, rescaling / reset: {change_rescaled/change_reset:.3f}")
print(f"Poisson residual / (4 pi deficit/Omega), cut: {residual_cut/expected:.5f}")
print(f"Poisson residual / (4 pi deficit/Omega), reset: "
      f"{residual_reset/expected:.1e}")
print(f"self-consistent after {iterations} iterations")
print(f"E0 = {e0*HARTREE:.5f} eV = {e0:.6f} hartree")
print(f"gap at Gamma {gap*HARTREE:.3f} eV")
print(f"lowest n0 {n0.min()/BOHR**3:.6f} electrons/angstrom^3")
print("start: electrons, lowest density (electrons/angstrom^3),")
print("  integral |n-n0| (electrons), Harris-E0 (eV), KS[n_out]-E0 (eV)")
for name, row in zip(names, rows):
    print(f"  {name}: {row[0]:.5f}, {row[1]:.6f}, {row[2]:.4f}, "
          f"{row[3]*HARTREE:.5f}, {row[4]*HARTREE:.5f}")
print("scaled density error: factor, Harris-E0 (eV)")
for scale, err in zip(scales, errors):
    print(f"  {scale:.6f}, {err*HARTREE:.4e}")
print("order between successive factors: "
      + ", ".join(f"{x:.3f}" for x in orders))
print(f"uniform deficit times 1/16: Harris-E0 = {err_uniform[0]*HARTREE:.3e} eV")
print(f"order for the uniform error, 1/16 to 1/64: {order_uniform:.3f}")
print(f"quadratic coefficient from energies {coefficient_numeric*HARTREE:.5f} eV")
print(f"quadratic coefficient from response {coefficient_formula*HARTREE:.5f} eV")
print(f"  part -<d|K|d>/2 = {part_input*HARTREE:.5f} eV")
print(f"  part <d|K|d_out>/2 = {part_response*HARTREE:.5f} eV")
print(f"slope of eigenvalue sum {slope_band*HARTREE:.5f} eV")
print(f"slope from integral n0 K d {slope_formula*HARTREE:.5f} eV")
print(f"slope of Harris energy {slope_harris*HARTREE:.1e} eV")
print("all assertions hold")
```

It prints:

```
cell side 5.0 angstrom, volume 125.0 angstrom^3
ion widths 0.5 and 0.8 angstrom
ion distance 1.200 angstrom
cutoff 140 eV, 461 plane waves, grid 20^3
atom A: eigenvalue -3.530 eV
  charge beyond 3.0 angstrom: 0.02873 electrons
  cut table: f(0) = 0.97127, f(2pi/L) = 0.59522 electrons
  uncut table: f(2pi/L) = 0.59004 electrons
atom B: eigenvalue -2.820 eV
  charge beyond 3.0 angstrom: 0.06452 electrons
  cut table: f(0) = 0.93548, f(2pi/L) = 0.48399 electrons
  uncut table: f(2pi/L) = 0.47274 electrons
2pi/L = 1.2566 1/angstrom
largest grid-point distance to the nearest ion 3.74 angstrom
largest form-factor vs image-sum gap 2.6e-09 electrons
electrons in cell: uncut 2.00000, cut 1.90675
n(0) cut 0.015254 electrons/angstrom^3
n(0) reset to N/Omega = 0.016000 electrons/angstrom^3
size of change, rescaling / reset: 2.038
Poisson residual / (4 pi deficit/Omega), cut: 1.00000
Poisson residual / (4 pi deficit/Omega), reset: 1.1e-13
self-consistent after 24 iterations
E0 = -12.36641 eV = -0.454457 hartree
gap at Gamma 5.701 eV
lowest n0 0.000897 electrons/angstrom^3
start: electrons, lowest density (electrons/angstrom^3),
  integral |n-n0| (electrons), Harris-E0 (eV), KS[n_out]-E0 (eV)
  uncut tables: 2.00000, 0.000733, 0.3328, -0.12095, 0.08040
  cut, not reset: 1.90675, -0.000215, 0.3459, -0.11142, 0.09629
  cut, G=0 reset: 2.00000, 0.000531, 0.3541, -0.10912, 0.07573
  cut, rescaled: 2.00000, -0.000225, 0.3530, -0.05035, 0.05118
scaled density error: factor, Harris-E0 (eV)
  1.000000, -1.0912e-01
  0.250000, -7.1534e-03
  0.062500, -4.4939e-04
  0.015625, -2.8110e-05
order between successive factors: 1.966, 1.996, 1.999
uniform deficit times 1/16: Harris-E0 = 2.006e-05 eV
order for the uniform error, 1/16 to 1/64: 2.004
quadratic coefficient from energies -0.11517 eV
quadratic coefficient from response -0.11517 eV
  part -<d|K|d>/2 = -0.06469 eV
  part <d|K|d_out>/2 = -0.05048 eV
slope of eigenvalue sum -1.07268 eV
slope from integral n0 K d -1.07268 eV
slope of Harris energy 6.8e-07 eV
all assertions hold
```
